# Spin contamination of an unrestricted determinant, followed along H2 dissociation: a numerical check

```python
"""
Result under test: for a determinant of N_alpha alpha and N_beta beta orbitals,
  <S^2> = Sz(Sz+1) + N_beta - sum_ij |<a_i|b_j>|^2,  Sz = (N_alpha-N_beta)/2,
in units of hbar^2. For H2 this is 1 - d^2, d = <a|b>. In a minimal basis with
orbitals g, u the lowest unrestricted determinant has
  d = min(1, (Euu-Egg)/D),  D = Egg+Euu-2W,  W = ET-K,
where Egg, Euu are the closed-shell energies, ET the triplet energy and K the
g-u exchange integral. Energies are in hartree and distances R in bohr.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize
from pyscf import gto, scf


def annihilators(n_modes):
    """Jordan-Wigner matrices of the annihilation operators."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    operators = []
    for k in range(n_modes):
        matrix = np.eye(1)
        for j in range(n_modes):
            factor = parity if j < k else (lower if j == k else np.eye(2))
            matrix = np.kron(matrix, factor)
        operators.append(matrix)
    return operators


def spin_squared(ops, m):
    """Sx^2+Sy^2+Sz^2 from Pauli matrices; modes 0..m-1 alpha, m..2m-1 beta."""
    paulis = [np.array([[0, 1], [1, 0]], complex),
              np.array([[0, -1j], [1j, 0]], complex),
              np.array([[1, 0], [0, -1]], complex)]
    total = np.zeros(ops[0].shape, complex)
    for pauli in paulis:
        component = np.zeros(ops[0].shape, complex)
        for p in range(m):
            for s in range(2):
                for t in range(2):
                    if pauli[s, t] != 0:
                        component += (0.5 * pauli[s, t]
                                      * ops[p + s * m].T @ ops[p + t * m])
        total += component @ component
    return total


def determinant(ops, m, alpha, beta):
    """Apply orbital creation operators to the vacuum."""
    state = np.zeros(ops[0].shape[0], complex)
    state[0] = 1.0
    for orbitals, shift in ((beta, m), (alpha, 0)):
        for i in reversed(range(orbitals.shape[1])):
            state = sum(orbitals[p, i] * (ops[p + shift].T @ state)
                        for p in range(m))
    return state


# ---------- general formula on random complex determinants ----------
rng = np.random.default_rng(7)
M = 4
ops4 = annihilators(2 * M)
S2_big = spin_squared(ops4, M)


def random_orbitals(n):
    z = rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))
    return np.linalg.qr(z)[0][:, :n]


print("Random determinants, 4 spatial orbitals; <S^2> in hbar^2")
print(" Na Nb  overlap sum   operator    formula")
for na, nb in ((1, 1), (2, 1), (2, 2), (3, 2), (1, 3)):
    A, B = random_orbitals(na), random_orbitals(nb)
    phi = determinant(ops4, M, A, B)
    assert abs(np.vdot(phi, phi) - 1) < 1e-12
    direct = np.vdot(phi, S2_big @ phi).real
    overlap_sum = np.sum(abs(A.conj().T @ B) ** 2)
    sz = (na - nb) / 2
    formula = sz * (sz + 1) + nb - overlap_sum
    assert abs(direct - formula) < 1e-11
    print(f"  {na}  {nb}   {overlap_sum:.6f}    {direct:.6f}   {formula:.6f}")

# beta space inside alpha space: the determinant must be a spin eigenstate
A = random_orbitals(3)
mix = np.linalg.qr(rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3)))[0]
phi = determinant(ops4, M, A, A @ mix[:, :2])
nested_residual = np.linalg.norm(S2_big @ phi - 0.75 * phi)
assert nested_residual < 1e-11
# a generic beta space must not give an eigenstate
phi = determinant(ops4, M, A, random_orbitals(2))
mean = np.vdot(phi, S2_big @ phi).real
assert np.linalg.norm(S2_big @ phi - mean * phi) > 1e-3

# ---------- H2 in a minimal basis ----------
ops2 = annihilators(4)
S2_fock = spin_squared(ops2, 2)
vacuum = np.eye(16)[0]
# columns: one alpha electron in p, one beta electron in q; gg, gu, ug, uu
pair_basis = np.array([ops2[p].T @ ops2[2 + q].T @ vacuum
                       for p in range(2) for q in range(2)]).T
S2_pair = (pair_basis.T @ S2_fock @ pair_basis).real
triplet_zero = np.array([0.0, 1.0, -1.0, 0.0]) / np.sqrt(2)


def molecule(R, basis):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, R)]],
                 unit="Bohr", basis=basis, verbose=0)


def mo_integrals(R):
    mol = molecule(R, "sto-3g")
    s = mol.intor("int1e_ovlp")[0, 1]
    c = np.array([[1, 1], [1, -1]]) / np.sqrt([2 + 2 * s, 2 - 2 * s])
    h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri_ao = mol.intor("int2e").reshape(2, 2, 2, 2)
    eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", eri_ao, c, c, c, c)
    return c.T @ h_ao @ c, eri, 1 / R


def levels(R):
    h, v, vnn = mo_integrals(R)
    jgg, juu, jgu, k = v[0, 0, 0, 0], v[1, 1, 1, 1], v[0, 0, 1, 1], v[0, 1, 0, 1]
    egg = 2 * h[0, 0] + jgg + vnn
    euu = 2 * h[1, 1] + juu + vnn
    et = h[0, 0] + h[1, 1] + jgu - k + vnn
    return dict(hg=h[0, 0], hu=h[1, 1], jgg=jgg, juu=juu, jgu=jgu, k=k,
                egg=egg, euu=euu, et=et, w=et - k,
                D=egg + euu - 2 * (et - k), c=(jgg + juu - 2 * jgu) / 4)


def closed_solution(R):
    q = levels(R)
    d = min(1.0, (q["euu"] - q["egg"]) / q["D"])
    energy = (q["egg"] if d == 1.0 else
              (q["egg"] * q["euu"] - q["w"] ** 2) / q["D"])
    return d, 1 - d * d, energy


def pair_hamiltonian(R):
    """Second-quantized Hamiltonian in the space of one alpha, one beta."""
    h, v, vnn = mo_integrals(R)
    H = vnn * np.eye(16)
    for p in range(2):
        for q in range(2):
            for s in (0, 2):
                H = H + h[p, q] * ops2[p + s].T @ ops2[q + s]
            for r in range(2):
                for t in range(2):
                    for s in (0, 2):
                        for z in (0, 2):
                            H = H + 0.5 * v[p, q, r, t] * (
                                ops2[p + s].T @ ops2[r + z].T
                                @ ops2[t + z] @ ops2[q + s])
    return pair_basis.T @ H @ pair_basis


def product_state(angles):
    a, b = angles
    return np.kron([np.cos(a), np.sin(a)], [np.cos(b), np.sin(b)])


def direct_minimum(R):
    """Lowest determinant over two independent orbital angles."""
    H = pair_hamiltonian(R)
    grid = np.linspace(-np.pi / 2, np.pi / 2, 61)
    states = np.array([product_state((a, b)) for a in grid for b in grid])
    energies = np.einsum("ni,ij,nj->n", states, H, states)
    best = int(np.argmin(energies))
    start = (grid[best // 61], grid[best % 61])
    found = minimize(lambda x: product_state(x) @ H @ product_state(x), start,
                     method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-15, maxiter=2000))
    state = product_state(found.x)
    return found.fun, state @ S2_pair @ state, state


# two-angle energy expression against the Hamiltonian
for R in (1.4, 4.0):
    q, H = levels(R), pair_hamiltonian(R)
    for a, b in rng.uniform(-3, 3, size=(5, 2)):
        sigma, delta = a - b, a + b
        expression = ((q["egg"] + q["euu"] + 2 * q["et"] + 2 * q["k"]) / 4
                      + (q["egg"] - q["euu"]) / 2 * np.cos(sigma) * np.cos(delta)
                      + (q["c"] - q["k"]) / 2 * np.cos(2 * delta)
                      + (q["c"] + q["k"]) / 2 * np.cos(2 * sigma))
        state = product_state((a, b))
        assert abs(expression - state @ H @ state) < 1e-11
        assert abs(state @ S2_pair @ state - np.sin(sigma) ** 2) < 1e-12

# conditions of the derivation and steady growth along the curve
scan = np.linspace(0.6, 12, 58)
scan_levels = [levels(R) for R in scan]
assert all(abs(q["c"]) < q["k"] and q["euu"] > q["egg"] for q in scan_levels)
largest_ratio = max(abs(q["c"]) / q["k"] for q in scan_levels)
scan_s2 = np.array([closed_solution(R)[1] for R in scan])
assert np.all(np.diff(scan_s2) > -1e-12)

# Coulson-Fischer distance
gap = lambda R: levels(R)["egg"] - levels(R)["w"]
R_cf = brentq(gap, 1.5, 4.0, xtol=1e-12)
step = 1e-3
for R, sign in ((R_cf - 0.05, 1), (R_cf + 0.05, -1)):
    H = pair_hamiltonian(R)
    e = [product_state((x, -x)) @ H @ product_state((x, -x))
         for x in (-step, 0.0, step)]
    curvature = (e[0] - 2 * e[1] + e[2]) / step ** 2
    assert sign * curvature > 0
    assert abs(curvature + 4 * gap(R)) < 1e-4
assert direct_minimum(R_cf - 0.05)[1] < 1e-8
assert direct_minimum(R_cf + 0.05)[1] > 1e-3

# linear onset: extrapolated numerical slope against the formula
gap_slope = (gap(R_cf + 1e-4) - gap(R_cf - 1e-4)) / 2e-4
q_cf = levels(R_cf)
onset_slope = 4 * gap_slope / (q_cf["euu"] - q_cf["w"])
ratio = lambda x: direct_minimum(R_cf + x)[1] / x
numerical_slope = 2 * ratio(0.01) - ratio(0.02)
assert abs(numerical_slope / onset_slope - 1) < 5e-3

bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10
print("H2, STO-3G")
print(f"Coulson-Fischer distance: {R_cf:.4f} bohr"
      f" = {R_cf * bohr_in_angstrom:.4f} angstrom")
print(f"Egg = W at onset: {q_cf['egg']:.6f} hartree")
print(f"onset slope of <S^2>, formula: {onset_slope:.4f} hbar^2/bohr")
print(f"onset slope of <S^2>, minimized: {numerical_slope:.4f} hbar^2/bohr")
print(f"largest |C|/K for R = {scan[0]:.1f} to {scan[-1]:.1f} bohr:"
      f" {largest_ratio:.4f}")

R_example = 4.0
q = levels(R_example)
d, s2, energy = closed_solution(R_example)
print(f"Worked point R = {R_example:.1f} bohr, energies in hartree")
for label, key in (("h_g", "hg"), ("h_u", "hu"), ("J_gg", "jgg"),
                   ("J_uu", "juu"), ("J_gu", "jgu"), ("K", "k"), ("C", "c"),
                   ("E_gg", "egg"), ("E_uu", "euu"), ("E_T", "et"),
                   ("W", "w"), ("D", "D")):
    print(f"  {label:5s} {q[key]: .6f}")
print(f"  orbital angle theta {np.degrees(np.arccos(d) / 2):.3f} degrees")
print(f"  triplet weight {s2 / 2:.6f}")

print("STO-3G curve: R bohr, <S^2> hbar^2, energies hartree")
print("   R     d         <S^2>     E_RHF      E_UHF      E_FCI")
for R in (1.4, 2.0, 2.5, 3.0, 4.0, 6.0, 8.0):
    d, s2, energy = closed_solution(R)
    e_direct, s2_direct, state = direct_minimum(R)
    assert abs(energy - e_direct) < 1e-10
    assert abs(s2 - s2_direct) < 1e-5  # flat minimum limits the angle
    assert abs((triplet_zero @ state) ** 2 - s2 / 2) < 1e-5
    values, vectors = np.linalg.eigh(pair_hamiltonian(R))
    ground = vectors[:, 0]
    assert abs(ground @ S2_pair @ ground) < 1e-8
    assert values[0] < energy
    print(f"  {R:.1f}  {d:.6f}  {s2:.6f}  {levels(R)['egg']:.6f}"
          f"  {energy:.6f}  {values[0]:.6f}")

# separated atoms
atom = gto.M(atom="H 0 0 0", basis="sto-3g", spin=1, verbose=0)
e_atom = (atom.intor("int1e_kin") + atom.intor("int1e_nuc"))[0, 0]
U = atom.intor("int2e").ravel()[0]
R_far = 20.0
q = levels(R_far)
d, s2_far, e_far = closed_solution(R_far)
assert abs(q["D"] - 2 * (U - 1 / R_far)) < 1e-7
assert abs(e_far - 2 * e_atom) < 1e-7 and abs(s2_far - 1) < 1e-8
assert abs(q["egg"] - 2 * e_atom - U / 2 + 1 / (2 * R_far)) < 1e-7
print(f"two H atoms, STO-3G: {2 * e_atom:.6f} hartree; U = {U:.6f} hartree")
print(f"R = {R_far:.0f} bohr: <S^2> = {s2_far:.6f} hbar^2,"
      f" E_UHF = {e_far:.6f} hartree")
print(f"R = {R_far:.0f} bohr: E_RHF - E_UHF = {q['egg'] - e_far:.6f} hartree")


# ---------- self-consistent orbitals, also in a larger basis ----------
def scf_solution(R, basis):
    mol = molecule(R, basis)
    n = mol.nao_nr()
    guess = np.zeros((2, n, n))
    guess[0, 0, 0] = 1.0
    guess[1, n // 2, n // 2] = 1.0
    uhf = scf.UHF(mol)
    uhf.conv_tol, uhf.conv_tol_grad, uhf.max_cycle = 1e-12, 1e-7, 300
    uhf.kernel(dm0=guess)
    assert uhf.converged
    alpha = uhf.mo_coeff[0][:, uhf.mo_occ[0] > 0]
    beta = uhf.mo_coeff[1][:, uhf.mo_occ[1] > 0]
    overlap = alpha.T @ mol.intor("int1e_ovlp") @ beta
    rhf_energy = scf.RHF(mol).run(conv_tol=1e-12).e_tot
    return 1 - np.sum(overlap ** 2), uhf.e_tot, rhf_energy


s2_scf, e_scf, _ = scf_solution(3.0, "sto-3g")
assert abs(s2_scf - closed_solution(3.0)[1]) < 1e-5
assert abs(e_scf - closed_solution(3.0)[2]) < 1e-8

print("cc-pVDZ UHF: R bohr, <S^2> hbar^2, energies hartree")
print("   R    <S^2>     E_RHF      E_UHF")
for R in (1.4, 3.0, 4.0, 6.0, 8.0):
    s2_scf, e_uhf, e_rhf = scf_solution(R, "cc-pvdz")
    if R < 2:
        assert abs(s2_scf) < 1e-6 and abs(e_uhf - e_rhf) < 1e-8
    else:
        assert s2_scf > 0.05 and e_uhf < e_rhf - 1e-4
    print(f"  {R:.1f}  {abs(s2_scf):.6f}  {e_rhf:.6f}  {e_uhf:.6f}")
assert s2_scf > 0.99

print("every check passed")
```

Printed output:

```
Random determinants, 4 spatial orbitals; <S^2> in hbar^2
 Na Nb  overlap sum   operator    formula
  1  1   0.126561    0.873439   0.873439
  2  1   0.646682    1.103318   1.103318
  2  2   1.240900    0.759100   0.759100
  3  2   1.217536    1.532464   1.532464
  1  3   0.843891    2.156109   2.156109
H2, STO-3G
Coulson-Fischer distance: 2.1797 bohr = 1.1534 angstrom
Egg = W at onset: -1.019879 hartree
onset slope of <S^2>, formula: 1.8068 hbar^2/bohr
onset slope of <S^2>, minimized: 1.8066 hbar^2/bohr
largest |C|/K for R = 0.6 to 12.0 bohr: 0.0819
Worked point R = 4.0 bohr, energies in hartree
  h_g   -0.756849
  h_u   -0.667440
  J_gg   0.502616
  J_uu   0.525855
  J_gu   0.512086
  K      0.265128
  C      0.001075
  E_gg  -0.761082
  E_uu  -0.559026
  E_T   -0.927332
  W     -1.192460
  D      1.064812
  orbital angle theta 39.531 degrees
  triplet weight 0.481996
STO-3G curve: R bohr, <S^2> hbar^2, energies hartree
   R     d         <S^2>     E_RHF      E_UHF      E_FCI
  1.4  1.000000  0.000000  -1.116714  -1.116714  -1.137276
  2.0  1.000000  0.000000  -1.049171  -1.049171  -1.088496
  2.5  0.748450  0.439823  -0.965794  -0.979948  -1.030474
  3.0  0.475142  0.774240  -0.885275  -0.951018  -0.985157
  4.0  0.189758  0.963992  -0.761082  -0.935842  -0.943778
  6.0  0.026510  0.999297  -0.645077  -0.933227  -0.933402
  8.0  0.002586  0.999993  -0.610039  -0.933165  -0.933166
two H atoms, STO-3G: -0.933164 hartree; U = 0.774606 hartree
R = 20 bohr: <S^2> = 1.000000 hbar^2, E_UHF = -0.933164 hartree
R = 20 bohr: E_RHF - E_UHF = 0.362303 hartree
cc-pVDZ UHF: R bohr, <S^2> hbar^2, energies hartree
   R    <S^2>     E_RHF      E_UHF
  1.4  0.000000  -1.128709  -1.128709
  3.0  0.678226  -0.986300  -1.015543
  4.0  0.931847  -0.906781  -1.001415
  6.0  0.996965  -0.815990  -0.998654
  8.0  0.999890  -0.776035  -0.998565
every check passed
```
